# Grid-offset dependence of the lattice harmonic oscillator as a Mathieu bandwidth: a program that tests the result

```python
"""
Three-point lattice harmonic oscillator and the Mathieu equation.

Result under test (units hbar = m = omega = 1; lengths in the oscillator length):
  grid x_j = h*(j + delta), kinetic energy from the three-point second difference.
  Levels: E = (h^2/8)*(a + 2q), q = 4/h^4, with a the Mathieu characteristic
  value whose solution gains the factor exp(-2 pi i delta) over one period pi.
  The change of level n with grid offset delta fills one Mathieu band of width
  W_n = 2^(5n+4) h^(-2n-1) exp(-8/h^2) / (sqrt(pi) n!) * (1 + O(h^2)).
Symbols: h spacing, delta offset in units of h, n level index, p momentum.
"""
import math
import numpy as np
import mpmath as mp
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.special import mathieu_a, mathieu_b

mp.mp.dps = 120


def grid_matrix(h, delta, half_count=None):
    """Positions, diagonal and off-diagonal of the lattice Hamiltonian."""
    if half_count is None:
        half_count = math.ceil(20 / h)
    x = h * (np.arange(-half_count, half_count + 1) + delta)
    return x, 1 / h**2 + x**2 / 2, np.full(len(x) - 1, -0.5 / h**2)


def levels(h, delta, count):
    _, diagonal, off = grid_matrix(h, delta)
    return eigh_tridiagonal(diagonal, off, eigvals_only=True)[:count]


def precise_level(h, delta, n):
    """Newton iteration on the tridiagonal determinant, 120 digits."""
    energy = mp.mpf(float(levels(h, delta, n + 1)[n]))
    hm, dm = mp.mpf(str(h)), mp.mpf(str(delta))
    half_count = math.ceil(20 / h)
    diagonal = [1 / hm**2 + (hm * (j + dm))**2 / 2
                for j in range(-half_count, half_count + 1)]
    coupling2 = 1 / (4 * hm**4)
    for _ in range(12):
        old, det, d_old, d_det = mp.mpf(0), mp.mpf(1), mp.mpf(0), mp.mpf(0)
        for value in diagonal:
            gap = value - energy
            new = gap * det - coupling2 * old
            d_new = gap * d_det - det - coupling2 * d_old
            old, det, d_old, d_det = det, new, d_det, d_new
        step = det / d_det
        energy -= step
        if abs(step) < mp.mpf(10)**(-105):
            return energy
    raise RuntimeError("Newton iteration did not converge")


def width_formula(h, n):
    hm = mp.mpf(str(h))
    return (mp.mpf(2)**(5 * n + 4) * hm**(-2 * n - 1) * mp.exp(-8 / hm**2)
            / (mp.sqrt(mp.pi) * mp.factorial(n)))


# Mathieu map at general offset: integrate the differential equation over a period
h_map = 1.0
q_map = 4 / h_map**4
worst_trace = 0.0
for delta in (0.15, 0.25, 0.4):
    for energy in levels(h_map, delta, 3):
        a = 8 * energy / h_map**2 - 2 * q_map

        def mathieu_rhs(z, y):
            factor = -(a - 2 * q_map * np.cos(2 * z))
            return [y[1], factor * y[0], y[3], factor * y[2]]

        end = solve_ivp(mathieu_rhs, (0, np.pi), [1, 0, 0, 1], method="DOP853",
                        rtol=1e-12, atol=1e-12).y[:, -1]
        worst_trace = max(worst_trace,
                          abs(end[0] + end[3] - 2 * np.cos(2 * np.pi * delta)))
assert worst_trace < 1e-5

# Band edges against library Mathieu characteristic values
h_ex = 0.8
q_ex = 4 / h_ex**4
at_zero, at_half = levels(h_ex, 0.0, 4), levels(h_ex, 0.5, 4)
worst_edge = 0.0
for n in range(4):
    lower = h_ex**2 / 8 * (mathieu_a(n, q_ex) + 2 * q_ex)
    upper = h_ex**2 / 8 * (mathieu_b(n + 1, q_ex) + 2 * q_ex)
    first, second = (at_zero, at_half) if n % 2 == 0 else (at_half, at_zero)
    worst_edge = max(worst_edge, abs(first[n] - lower), abs(second[n] - upper))
assert worst_edge < 1e-8

# Offset dependence: monotone, even, alternating direction, disjoint bands
scan = np.array([levels(h_ex, d, 4) for d in np.linspace(0, 0.5, 11)])
for n in range(4):
    assert np.all((-1)**n * np.diff(scan[:, n]) > 0)
assert np.all(scan[:, 1:].min(axis=0) > scan[:, :-1].max(axis=0))
assert np.allclose(levels(h_ex, 0.3, 4), levels(h_ex, 0.7, 4), atol=1e-10)


# Exact boundary formula for the width, from Fourier sums of grid eigenvectors
def momentum_state(delta, n):
    x, diagonal, off = grid_matrix(h_ex, delta)
    values, vectors = eigh_tridiagonal(diagonal, off)
    psi = vectors[:, n]
    if n % 2 == 0:
        return (values[n], lambda p: psi @ np.cos(p * x),
                lambda p: -(psi * x) @ np.sin(p * x))
    return (values[n], lambda p: psi @ np.sin(p * x),
            lambda p: (psi * x) @ np.cos(p * x))


boundary = np.pi / h_ex
boundary_widths = []
for n in (0, 1):
    delta_neumann, delta_dirichlet = (0.0, 0.5) if n == 0 else (0.5, 0.0)
    e_neu, phi_neu, slope_neu = momentum_state(delta_neumann, n)
    e_dir, phi_dir, slope_dir = momentum_state(delta_dirichlet, n)
    assert abs(slope_neu(boundary)) < 1e-9 and abs(phi_dir(boundary)) < 1e-9
    overlap = quad(lambda p: phi_neu(p) * phi_dir(p), 0, boundary,
                   epsabs=1e-12, epsrel=1e-12)[0]
    from_boundary = -slope_dir(boundary) * phi_neu(boundary) / (2 * overlap)
    boundary_widths.append(from_boundary)
    assert abs(from_boundary / (e_dir - e_neu) - 1) < 1e-6

# High-precision widths, asymptotic law and algebraic discretisation error
spacings = (1.0, 0.8, 0.5, 0.4, 0.2)
edge = {(h, n, d): precise_level(h, d, n)
        for h in spacings for n in range(3) for d in (0.0, 0.5)}
width = {(h, n): (-1)**n * (edge[h, n, 0.5] - edge[h, n, 0.0])
         for h in spacings for n in range(3)}
ratio = {key: float(width[key] / width_formula(*key)) for key in width}
orders = {}
for n in range(3):
    orders[n] = math.log2((1 - ratio[0.4, n]) / (1 - ratio[0.2, n]))
    assert abs(orders[n] - 2) < 0.3
    for h in (0.4, 0.2):
        series = n + 0.5 - h**2 * (2 * n * n + 2 * n + 1) / 32
        assert abs(float(edge[h, n, 0.0]) - series) < 0.1 * h**4
for h in (0.5, 0.4, 0.2):
    assert abs(ratio[h, 0] - (1 - 7 * h**2 / 64)) < 0.05 * h**4


# Under-barrier momentum function halfway to the zone boundary, zero offset
def profile_ratio(h, n):
    hm, energy = mp.mpf(str(h)), edge[h, n, 0.0]
    half_count = math.ceil(20 / h)
    psi, previous = [mp.mpf(1)], mp.mpf(0)
    for j in range(-half_count, 0):
        diagonal = 1 / hm**2 + (hm * j)**2 / 2
        following = 2 * hm**2 * (diagonal - energy) * psi[-1] - previous
        previous = psi[-1]
        psi.append(following)
    p = mp.pi / (2 * hm)
    wave = mp.cos if n % 2 == 0 else mp.sin
    total = psi[-1] if n % 2 == 0 else mp.mpf(0)
    norm = psi[-1]**2
    for k in range(1, half_count + 1):
        amplitude = psi[half_count - k]
        total += 2 * amplitude * wave(p * hm * k)
        norm += 2 * amplitude**2
    exact = abs(total) * mp.sqrt(hm / (2 * mp.pi * norm))
    prefactor = ((4 / hm)**n * mp.mpf(2)**(mp.mpf(n) / 2)
                 / mp.sqrt(mp.factorial(n) * mp.sqrt(mp.pi)))
    predicted = (prefactor * mp.tan(hm * p / 4)**n / mp.cos(hm * p / 4)
                 * mp.exp(-4 / hm**2 * (1 - mp.cos(hm * p / 2))))
    return float(exact / predicted)


profiles = {(h, n): profile_ratio(h, n) for h in (0.4, 0.2) for n in range(3)}
for (h, n), value in profiles.items():
    assert abs(value - 1) < h**2
    if n == 0:
        correction = h**2 * (math.tan(math.pi / 8)**2 / 32 - 3 / 128)
        assert abs(value - 1 - correction) < 0.05 * h**4

# Departure of the offset curve from a pure cosine, against the level sum
quarter = [precise_level(h_ex, 0.25, n) for n in range(3)]
departure = float((edge[h_ex, 0, 0.0] + edge[h_ex, 0, 0.5]) / 2 - quarter[0])
_, diag_long, off_long = grid_matrix(h_ex, 0.25, 1500)
many = eigh_tridiagonal(diag_long, off_long, eigvals_only=True)
level_sum = np.sum(1 / (many[1:] - many[0]))
predicted_departure = float(width[h_ex, 0])**2 / 4 * level_sum
# the finite level sum omits a tail of a few thousandths
assert abs(departure / predicted_departure - 1) < 0.01

print("Energies in hbar*omega, lengths in oscillator length")
print(f"Worked example: spacing h = {h_ex} (oscillator length)")
print(f"Mathieu q = {q_ex:.6f} (dimensionless)")
print(f"barrier top 2/h^2 = {2 / h_ex**2:.4f} hbar*omega")
print("n, E at offsets 0, 1/4, 1/2 (hbar*omega)")
for n in range(3):
    print(f"{n} {float(edge[h_ex, n, 0.0]):.9f} {float(quarter[n]):.9f} "
          f"{float(edge[h_ex, n, 0.5]):.9f}")
print("n, Mathieu a at offsets 0, 1/2 (dimensionless)")
for n in range(3):
    a_pair = [8 * float(edge[h_ex, n, d]) / h_ex**2 - 2 * q_ex for d in (0.0, 0.5)]
    print(f"{n} {a_pair[0]:.7f} {a_pair[1]:.7f}")
print("n, exact width, leading formula (hbar*omega), ratio")
for n in range(3):
    print(f"{n} {float(width[h_ex, n]):.5e} "
          f"{float(width_formula(h_ex, n)):.5e} {ratio[h_ex, n]:.5f}")
print("width from boundary formula, n=0,1 (hbar*omega): "
      f"{boundary_widths[0]:.5e} {boundary_widths[1]:.5e}")
print(f"n=0 edge mean minus E(1/4) = {departure:.4e} hbar*omega")
print(f"n=0 same from level sum = {predicted_departure:.4e} hbar*omega")
print(f"n=0 level sum = {level_sum:.3f} 1/(hbar*omega)")
print("Ground level: h, E(0)-1/2, -h^2/32, exact width (hbar*omega)")
for h in spacings:
    print(f"{h} {float(edge[h, 0, 0.0] - mp.mpf('0.5')):.6e} "
          f"{-h**2 / 32:.6e} {float(width[h, 0]):.5e}")
print("Ground level: h, exact/leading width, 1-7h^2/64 (no unit)")
for h in spacings:
    print(f"{h} {ratio[h, 0]:.6f} {1 - 7 * h**2 / 64:.6f}")
print("n, exact/leading width at h=0.4, h=0.2, error order in h")
for n in range(3):
    print(f"{n} {ratio[0.4, n]:.5f} {ratio[0.2, n]:.5f} {orders[n]:.3f}")
print("n, exact/leading momentum function at h=0.4, h=0.2")
for n in range(3):
    print(f"{n} {profiles[0.4, n]:.6f} {profiles[0.2, n]:.6f}")
print(f"largest Floquet-trace error at h=1 = {worst_trace:.1e} (no unit)")
print(f"largest band-edge error at h=0.8 = {worst_edge:.1e} hbar*omega")
print("PASS")
```

Running it gives:

```
Energies in hbar*omega, lengths in oscillator length
Worked example: spacing h = 0.8 (oscillator length)
Mathieu q = 9.765625 (dimensionless)
barrier top 2/h^2 = 3.1250 hbar*omega
n, E at offsets 0, 1/4, 1/2 (hbar*omega)
0 0.479062252 0.479081730 0.479101211
1 1.391470305 1.390706132 1.389946270
2 2.185714008 2.197058587 2.209314801
n, Mathieu a at offsets 0, 1/2 (dimensionless)
0 -13.5429718 -13.5424849
1 -2.1378712 -2.1569216
2 7.7901751 8.0851850
n, exact width, leading formula (hbar*omega), ratio
0 3.89589e-05 4.20508e-05 0.92647
1 1.52404e-03 2.10254e-03 0.72485
2 2.36008e-02 5.25635e-02 0.44900
width from boundary formula, n=0,1 (hbar*omega): 3.89589e-05 1.52404e-03
n=0 edge mean minus E(1/4) = 1.7350e-09 hbar*omega
n=0 same from level sum = 1.7334e-09 hbar*omega
n=0 level sum = 4.568 1/(hbar*omega)
Ground level: h, E(0)-1/2, -h^2/32, exact width (hbar*omega)
1.0 -3.506485e-02 -3.125000e-02 2.66699e-03
0.8 -2.093775e-02 -2.000000e-02 3.89589e-05
0.5 -7.940726e-03 -7.812500e-03 2.22278e-13
0.4 -5.051570e-03 -5.000000e-03 4.27571e-21
0.2 -1.253149e-03 -1.250000e-03 6.21884e-86
Ground level: h, exact/leading width, 1-7h^2/64 (no unit)
1.0 0.880708 0.890625
0.8 0.926473 0.930000
0.5 0.972177 0.972656
0.4 0.982308 0.982500
0.2 0.995613 0.995625
n, exact/leading width at h=0.4, h=0.2, error order in h
0 0.98231 0.99561 2.012
1 0.93238 0.98312 2.002
2 0.85565 0.96333 1.977
n, exact/leading momentum function at h=0.4, h=0.2
0 0.997057 0.999274
1 0.983370 0.995929
2 0.926361 0.981762
largest Floquet-trace error at h=1 = 1.2e-10 (no unit)
largest band-edge error at h=0.8 = 4.2e-14 hbar*omega
PASS
```
